# Comment: Does a smaller silicon nanocrystal hold its electrons longer?

**The argument under comment.** A proposal for a nanocrystal memory reasons as follows. An electron in a small silicon dot is squeezed into a tighter space, so it is held more firmly. The dot also has a large charging energy, and Coulomb blockade isolates the stored charge. Shrinking the dots should therefore lengthen retention, with no other change to the device.

Both premises contain real physics, confinement and charging. The question is which way each one moves the stored level relative to the oxide barrier. I compare dots of different radius \(R\) with the materials, the bias and the oxide thickness \(d\) held fixed.

**Model and energy zero.** A silicon sphere sits in SiO\(_2\), at flat band, and holds \(N=1\) or 2 electrons in its lowest s level. Energies are measured from the bulk silicon conduction-band edge, and the oxide edge lies at \(V_0\). The envelope function has mass \(m_i\) inside and \(m_o\) outside; the permittivities are \(\epsilon_i\) and \(\epsilon_o\), with \(\epsilon_i>\epsilon_o\). I write \(q=e^2/(4\pi\epsilon_0)=1.44\) eV nm.

Let \(\mathcal E_N\) be the energy of the dot with \(N\) electrons. Taking the last electron to the oxide band edge far away costs

\[
W_N=V_0+\mathcal E_{N-1}-\mathcal E_N .
\]

**First premise: squeezing.** The s-wave envelope is \(\sin(kr)/r\) inside and proportional to \(e^{-\kappa r}/r\) outside, with

\[
k^2=\frac{2m_iE_1}{\hbar^2},\qquad \kappa^2=\frac{2m_o(V_0-E_1)}{\hbar^2}.
\]

The envelope and its derivative divided by mass are continuous, the latter so that current is conserved. The logarithmic derivatives at \(R\) are \(k\cot kR-1/R\) and \(-\kappa-1/R\), hence

\[
\frac{1}{m_i}\left(k\cot kR-\frac1R\right)=-\frac{1}{m_o}\left(\kappa+\frac1R\right).
\]

Multiplying by \(m_iR\) gives

\[
kR\cot kR=1-\frac{m_i}{m_o}(1+\kappa R),
\]

whose root with \(0<kR<\pi\) is the lowest level.

To find how \(E_1\) moves with radius, use the scaled coordinate \(\mathbf x=\mathbf r/R\). The mass and potential steps then stay at \(|\mathbf x|=1\), and the level is the minimum, over normalized \(\phi\), of

\[
E_1=\frac1{R^2}\int\frac{\hbar^2}{2m(\mathbf x)}|\nabla_x\phi|^2d^3x+\int V(\mathbf x)|\phi|^2d^3x .
\]

At the minimum, a small change of \(\phi\) does not alter the energy to first order. Only the explicit factor \(R^{-2}\) contributes to the derivative. The first term is the mean kinetic energy \(\langle T\rangle\), so

\[
\frac{dE_1}{dR}=-\frac{2\langle T\rangle}{R}<0 .
\]

Squeezing raises the level. The tighter localization is paid for in kinetic energy, which brings the electron nearer to the top of the barrier.

For \(V_0=3.1\) eV, \(m_i=0.258\,m_0\) and \(m_o=0.5\,m_0\), a 1.5 nm dot has \(E_1=0.436\) eV and a 5 nm dot has 0.052 eV. At 1.5 nm the kinetic part is 0.354 eV. The rest is potential energy, because 2.65% of the probability lies in the oxide: \(0.0265\times3.1=0.082\) eV. At 5 nm that share is 0.10%, so the smaller dot confines its electron less completely.

**Second premise: charging.** One electron already has an electrostatic cost, because it polarizes the dot and the oxide. Put a charge at radius \(s<R\). For \(s<r<R\), the coefficient of the Legendre polynomial \(P_l\) in its potential, apart from the factor charge\(/4\pi\epsilon_0\), is

\[
\frac{s^l}{\epsilon_i r^{l+1}}+A_lr^l,
\]

and for \(r>R\) it is \(B_l/r^{l+1}\). Continuity of the potential at \(R\) gives

\[
B_l=\frac{s^l}{\epsilon_i}+A_lR^{2l+1}.
\]

Continuity of the radial displacement, multiplied by \(R^{l+2}\), gives

\[
-(l+1)s^l+\epsilon_i lA_lR^{2l+1}=-\epsilon_o(l+1)B_l .
\]

Inserting \(B_l\) and collecting the terms in \(A_l\),

\[
A_lR^{2l+1}\left[\epsilon_i l+\epsilon_o(l+1)\right]=(l+1)s^l\,\frac{\epsilon_i-\epsilon_o}{\epsilon_i}.
\]

The induced potential acts back on the charge that made it. The energy carries a factor one half, since the induced potential grows in proportion to the charge as the charge is built up. Setting \(r=s=xR\) and averaging over the orbital,

\[
\Sigma=\frac{q}{2R}\sum_{l\ge0}\frac{(\epsilon_i-\epsilon_o)(l+1)}{\epsilon_i[\epsilon_i l+\epsilon_o(l+1)]}\langle x^{2l}\rangle .
\]

Every term is positive for \(\epsilon_i>\epsilon_o\). For the Coulomb terms I use, to first order, the hard-wall orbital with radial density \(2\sin^2\pi x\). With \(\epsilon_i=11.7\) and \(\epsilon_o=3.9\) the sum is 0.205, and at 1.5 nm \(\Sigma=1.44\times0.205/3.0=0.098\) eV.

A second electron of opposite spin occupies the same orbital. The fraction of one electron's charge inside \(xR\) is

\[
Q(x)=\int_0^x2\sin^2(\pi t)\,dt=x-\frac{\sin2\pi x}{2\pi},
\]

and \(Q=1\) outside. By Gauss's law, each electron makes a field of magnitude \(eQ/(4\pi\epsilon_0\epsilon r^2)\). The cross term in the field energy is \(\epsilon_0\epsilon\,\mathbf F_1\cdot\mathbf F_2\), so the repulsion is

\[
J=\int_0^\infty\epsilon_0\epsilon\left(\frac{eQ}{4\pi\epsilon_0\epsilon r^2}\right)^24\pi r^2dr
=q\int_0^\infty\frac{Q^2}{\epsilon r^2}\,dr .
\]

The region outside contributes \(q/(\epsilon_oR)\). The inside contributes \(qc/(\epsilon_iR)\), with \(c=\int_0^1Q^2x^{-2}dx=0.786\). Thus

\[
J=\frac qR\left(\frac1{\epsilon_o}+\frac c{\epsilon_i}\right),
\]

which is 0.311 eV at 1.5 nm and 0.093 eV at 5 nm.

In this approximation \(\mathcal E_0=0\), \(\mathcal E_1=E_1+\Sigma\) and \(\mathcal E_2=2(E_1+\Sigma)+J\). Therefore

\[
W_N=V_0-E_1-\Sigma-(N-1)J .
\]

This locates the error about Coulomb blockade. The energy \(J\) makes it harder for a second electron to enter. Once that electron is inside, the same \(J\) is returned when it leaves. Blockade limits how many electrons are stored; it does not bind them.

**The combined trend.** Both \(\Sigma\) and \(J\) vary as \(1/R\), so \(R\,d\Sigma/dR=-\Sigma\), and likewise for \(J\). With the result for \(E_1\),

\[
R\frac{dW_N}{dR}=2\langle T\rangle+\Sigma+(N-1)J>0 .
\]

Within the model, the escape energy falls as the dot shrinks. From 5 to 1.5 nm, \(W_1\) drops from 3.02 to 2.57 eV and \(W_2\) from 2.93 to 2.25 eV.

The two causes have different ranges. For large \(R\), confinement falls nearly as \(R^{-2}\) and charging as \(R^{-1}\), so charging eventually dominates the small remaining shift. For one electron, \(\Sigma\) exceeds \(E_1\) only beyond a radius of about 9 nm, outside the range compared here. For the second electron, \(\Sigma+J\) is 0.123 eV at 5 nm, against 0.052 eV of confinement. At 1.5 nm the two are 0.409 and 0.436 eV.

**Which barrier does charging lower?** A correction that merely said "charging lowers the barrier by \(J\)" would also be loose. While the second electron leaves, the first still repels it. Neglecting the polarization made by the leaving electron, the oxide edge it meets at radius \(r\) lies above its level by

\[
U_N(r)=W_N+(N-1)\frac q{\epsilon_or}.
\]

At the interface this height is \(B_N=U_N(R)\). For two electrons the oxide part of \(J\) cancels:

\[
B_2=V_0-E_1-\Sigma-\frac{qc}{\epsilon_iR}.
\]

At 1.5 nm, \(B_2=2.50\) eV, just 0.065 eV below \(B_1=W_1=2.57\) eV. The other 0.246 eV of \(J\) tilts the barrier: its height falls with distance towards \(W_2=2.25\) eV. Since the last term of \(B_2\) also grows as \(1/R\), the interface barrier falls with shrinking radius too.

**From barrier to lifetime.** In the leading semiclassical estimate, the probability of crossing the oxide is \(e^{-S}\), with

\[
S=\frac2\hbar\int_R^{R+d}\sqrt{2m_oU_N(r)}\,dr .
\]

The factor 2 arises because probability is the square of the amplitude. The electron moves at speed \(\hbar k/m_i\) and travels \(2R\) between encounters with the wall, so

\[
f=\frac{\hbar k}{2m_iR},\qquad \tau=\frac{e^S}{f}.
\]

Both factors favour the larger dot. As \(R\) grows, \(E_1\) and therefore \(k\) fall, so \(f\) falls. For \(N=1\) the barrier is flat and rises with \(W_1\). For \(N=2\), compare points at the same distance \(y\) from the dot surface, where \(U_2=W_2+q/[\epsilon_o(R+y)]\). Then

\[
\frac{\partial U_2}{\partial R}
=\frac{2\langle T\rangle+\Sigma+J}{R}-\frac q{\epsilon_o(R+y)^2}
\ge\frac1R\left(2\langle T\rangle+\Sigma+J-\frac q{\epsilon_oR}\right)>0,
\]

because \(J>q/(\epsilon_oR)\). The barrier is higher along the whole path, even though the repulsion \(q/[\epsilon_o(R+y)]\), which raises the oxide edge, is weaker for the larger dot.

**Worked comparison.** Take \(d=4\) nm. For one electron the integrand is constant. Using \(\hbar^2/2m_0=0.0381\) eV nm\(^2\), the 1.5 nm dot has

\[
S=2(4.0)\sqrt{\frac{0.50\times2.5655}{0.0381}}=46.4 .
\]

The same arithmetic with \(W_1=3.0189\) eV gives 50.4 for the 5 nm dot. The attempt rates are \(2.57\times10^{14}\) and \(2.65\times10^{13}\) s\(^{-1}\). The lifetimes are

\[
\tau_{1.5}=5.6\times10^5\ \text{s},\qquad \tau_5=2.8\times10^8\ \text{s},
\]

or about 0.018 and 8.8 years. Of the ratio of about 500, the barrier supplies a factor 51 and the attempt rate 9.7.

For \(N=2\), the lifetimes per electron are \(9.7\times10^4\) and \(2.0\times10^8\) s, a ratio of about 2100. Charging thus strengthens the size trend. If either electron may leave, the first loss comes twice as fast, at both radii.

**How far can the estimate be trusted?** The formula for \(\tau\) omits reflection factors at the two interfaces. They can be found for a thick planar barrier. Define \(a=km_o/(\kappa m_i)\) and send in a wave of unit amplitude with reflected amplitude \(\rho\). At the entrance, neglecting the growing wave in the barrier,

\[
1+\rho=t_1,\qquad 1-\rho=\frac iat_1,
\]

so \(t_1=2/(1+i/a)\) and \(|t_1|^2=4a^2/(1+a^2)\). At the exit, a decaying wave of amplitude \(b\), a reflected one \(b'\) and a transmitted one \(t\) satisfy

\[
b+b'=t,\qquad b-b'=-iat .
\]

Adding gives \(2b=(1-ia)t\), so \(|t|^2=4|b|^2/(1+a^2)\). With \(|b|^2=|t_1|^2e^{-2\kappa d}\), the factor multiplying \(e^{-2\kappa d}\) is

\[
G=\frac{16a^2}{(1+a^2)^2}.
\]

For the well without Coulomb terms, the printed \(E_1\) values give \(a=0.56\), \(G=2.9\) at 1.5 nm and \(a=0.18\), \(G=0.49\) at 5 nm. The simple estimate should therefore be too long for the small dot and too short for the large one.

A solution for the complex-energy resonances of this spherical well tests the point. It gives \(5.0\times10^5\) and \(7.5\times10^8\) s, where the simple estimate gives \(1.4\times10^6\) and \(3.6\times10^8\) s. The estimate is 2.7 and 0.48 times the resonance value, close to \(G\). The resonance lifetimes differ by a factor of about 1500, against 260 from the estimate. Both calculations give the same direction of the trend, but its size differs between them by a factor of about six.

**The real case.** The parameters are rough values for silicon dots in SiO\(_2\), with radii and an oxide of a few nanometres as in nanocrystal memories. Several neglected effects are estimated below; the lifetimes and their ratios are for one electron.

- Valley anisotropy and a rough nonparabolicity of 0.5 eV\(^{-1}\), applied as successive corrections to the computed energy rather than solved within the finite well, lower \(E_1\) at 1.5 nm to roughly 0.36 eV. With the attempt rates unchanged, the lifetime ratio becomes about 260. Applied this way, the nonparabolic reduction is overstated, because only the kinetic energy inside the dot responds to the dot's mass. The anisotropy reduction is understated: the factor used, 0.98, is that of a hard wall, while in the finite well it is 0.93 at 1.5 nm. The two errors nearly cancel. Solving both within the finite well, with the dot masses scaled by \(1+0.5E\) (\(E\) in eV), gives 0.37 eV and a ratio of about 270.
- The attraction of the leaving electron to the dot it polarizes shortens both lifetimes by a little under a factor of two. The ratio becomes about 460.
- Leakage of the orbital into the oxide lowers \(J\) at 1.5 nm from 0.311 to 0.285 eV. A metallic channel would remove a further 0.034 eV or so.
- A surface point at polar angle \(\theta\) from the direction of the channel has a straight path longer by \(R(1-\cos\theta)\). Weighting the sphere by the extra decay along such parallel paths leaves a fraction 0.029 of the small dot's surface and 0.008 of the large one's. This count omits the sideways spreading of the wave and the limited transverse momentum of the channel states, which both reduce the fractions further. The lifetimes would therefore be longer by more than factors of about 35 and 130; the count does not fix the change in their ratio.
- At 358 K, \(W_1/k_BT\) is 83 and 98 for the two dots. These exceed the tunnelling exponents, so direct thermal escape is the weaker exponential route.

At the surface of the 1.5 nm dot, each stored electron adds 1.6 MV/cm, below the rough 10 MV/cm scale of oxide breakdown. The absolute lifetimes are not device predictions.

The assumption most easily broken is that the electron stays in the s level. Suppose it relaxes into a trap 0.5 eV below the bulk silicon edge, an illustrative depth. The barrier is then 3.6 eV and \(S=8\sqrt{0.50\times3.6/0.0381}=55\), which lengthens the 1.5 nm lifetime by a factor of about 5000 through the exponent alone. At flat band such a level also lies below the conduction-band edge of a silicon channel, so direct tunnelling at that energy finds no conduction states. Long retention in a small dot is therefore possible, but where traps cause it, it is not evidence that confinement helps.

The limits of large and small radius need similar care. As \(R\) grows, \(W_N\) tends to \(V_0\) and the s level approaches the channel band edge. The supply of final states, which \(\tau\) ignores, then matters. Thermally occupied excited levels matter already at 5 nm: with the isotropic mass the p level lies only about 0.054 eV above the s level, while \(k_BT=0.031\) eV at 358 K. In that isotropic model, escape through excited levels shortens the bare-well lifetime there by a factor of about three, which weakens the size trend without reversing it. With the anisotropic valley masses the lowest p level lies only about 0.023 eV above the ground level, below \(k_BT\), so the factor of three does not carry over directly to a silicon dot. Towards a radius of 1 nm the dot is only about four lattice constants across, and the effective-mass description itself becomes doubtful.

**Requested revision.** The claim should name what is held fixed. Oxide thickness alone can reverse the comparison. In the simple estimate for one electron, the small dot matches the large one when its oxide is thicker by

\[
\Delta d=\frac{\ln(\tau_5/\tau_{1.5})}{2\sqrt{2m_oW_1}/\hbar}=\frac{6.21}{11.6\ \text{nm}^{-1}}=0.54\ \text{nm},
\]

where \(W_1\) is that of the small dot. Measurements on dots of different size would need oxide thicknesses known to much better than this before a difference in retention could be credited to radius. The numerical output below lists the intermediate radii.

## Computed values

```
Band offset V0 = 3.10 eV; oxide thickness = 4.0 nm
Masses: m_t 0.19, m_l 0.92, m_i 0.2583, m_o 0.50 m0
Relative permittivities: dot 11.7, oxide 3.9
hbar^2/(2 m0) = 0.038100 eV nm^2; e^2/(4 pi eps0) = 1.43996 eV nm
Coulomb constants: c = 0.7861, multipole sum = 0.2047
R = 1.5 nm: E1 0.4363, <T> 0.3541, Sigma 0.0983, J 0.3106 eV
  W1 = B1 2.5655, W2 2.2548, B2 2.5010 eV; outside 2.65 %
  attempt rate 2.569e+14 1/s; S1 46.419, S2 44.658
  lifetime N=1 5.621e+05 s, N=2 9.662e+04 s
R = 2.0 nm: E1 0.2700, <T> 0.2308, Sigma 0.0737, J 0.2330 eV
  W1 = B1 2.7563, W2 2.5233, B2 2.7079 eV; outside 1.26 %
  attempt rate 1.516e+14 1/s; S1 48.115, S2 46.951
  lifetime N=1 5.192e+06 s, N=2 1.622e+06 s
R = 3.0 nm: E1 0.1323, <T> 0.1192, Sigma 0.0491, J 0.1553 eV
  W1 = B1 2.9185, W2 2.7632, B2 2.8863 eV; outside 0.42 %
  attempt rate 7.075e+13 1/s; S1 49.510, S2 48.852
  lifetime N=1 4.491e+07 s, N=2 2.324e+07 s
R = 5.0 nm: E1 0.0516, <T> 0.0485, Sigma 0.0295, J 0.0932 eV
  W1 = B1 3.0189, W2 2.9257, B2 2.9996 eV; outside 0.10 %
  attempt rate 2.651e+13 1/s; S1 50.355, S2 50.029
  lifetime N=1 2.789e+08 s, N=2 2.013e+08 s
N=1 lifetimes: 1.5 nm 1.782e-02 yr, 5.0 nm 8.844e+00 yr, ratio 496.2
N=2 lifetimes: 1.5 nm 3.064e-03 yr, 5.0 nm 6.384e+00 yr, ratio 2083.7
N=1 ratio: barrier part 51.19, attempt-rate part 9.69
Extra oxide for the small dot to match the large: 0.535 nm
  its N=1 lifetime is then 2.789e+08 s
Finite-element E1 at R = 1.5 nm: 0.4363 eV
Finite-element E1 at R = 3.0 nm: 0.1324 eV
Bare well R = 1.5 nm: resonance 4.957e+05 s, estimate 1.356e+06 s
Bare well R = 5.0 nm: resonance 7.501e+08 s, estimate 3.564e+08 s
Bare-well lifetime ratio: resonance 1513.3, estimate 262.9
Valley anisotropy multiplies hard-wall E1 by 0.9798
Nonparabolicity used: 0.50 1/eV
E1 with both corrections: 1.5 nm 0.3620 eV, 5.0 nm 0.0493 eV
N=1 lifetime ratio with both corrections: 259.4
J at 1.5 nm with the leaking orbital: 0.2848 eV
N=1 lifetimes with dot image force: 1.5 nm 3.273e+05 s, 5.0 nm 1.495e+08 s
  their ratio: 456.6
R = 1.5 nm: oxide field per stored electron 1.641 MV/cm
  metallic-channel reduction of J 0.0336 eV
  W1/kT at 358 K 83.2; facing fraction 0.0287
R = 5.0 nm: oxide field per stored electron 0.148 MV/cm
  metallic-channel reduction of J 0.0205 eV
  W1/kT at 358 K 97.9; facing fraction 0.0079
```
